# How finely can an aluminium kinetic-inductance detector resolve 0.8 eV photons?: test program

```python
"""
Fano-limited resolving power of a superconducting pair-breaking detector:
    R = E / FWHM = sqrt(eta E / (F gap)) / (2 sqrt(2 ln 2))
E: photon energy, gap: energy of a quasiparticle at the gap edge,
eta: share of E stored as (quasiparticle number) * gap,
F: variance / mean of the QUASIPARTICLE number (not of the pair number).

Independent road: the full distribution of the quasiparticle number is
computed from a zero-temperature cascade of phonon emission and pair breaking.
Cascade energies are in units of the gap. The cascade knows neither eta nor F.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

photon_eV = 0.8
gap_eV = 0.18e-3
eta = 0.57
fano = 0.2
FWHM_PER_SIGMA = 2 * np.sqrt(2 * np.log(2))
PACKET = 80.0          # energy of the starting phonons, units of the gap
COUNT_SIZE = 128       # more than the largest possible count from one packet


def resolving_power(energy, gap, efficiency, fano_factor):
    return np.sqrt(efficiency * energy / (fano_factor * gap)) / FWHM_PER_SIGMA


def phonon_generating_functions(step, escape_ratio=None):
    """Generating functions of the final count for a phonon of energy m*step.
    escape_ratio = escape time / pair-breaking time at twice the gap;
    None means that no phonon escapes."""
    threshold = round(2 / step)
    n_qp = round(PACKET / step) - threshold
    edges = 1 + step * np.arange(n_qp + 1)
    energy = 0.5 * (edges[1:] + edges[:-1])
    # density of states integrated over each bin, so the edge is integrable
    states = np.diff(np.sqrt(edges**2 - 1))
    z = np.exp(-2j * np.pi * np.arange(COUNT_SIZE // 2 + 1) / COUNT_SIZE)
    g_qp = np.zeros((n_qp, z.size), complex)
    g_ph = np.ones((n_qp + threshold + 1, z.size), complex)

    def escape_probability(breaking_strength):
        if escape_ratio is None:
            return 0.0
        return 1 / (1 + escape_ratio * breaking_strength / np.pi)

    # the bin centred on the threshold: only its upper half can break pairs
    active = 0.5 * (1 - escape_probability(np.pi))
    g_ph[threshold] = 1 - active + active * z**2
    for i in range(n_qp):
        if i == 0:
            g_qp[0] = z
        else:
            phonon = step * np.arange(i, 0, -1)
            weight = phonon**2 * states[:i] * (1 - 1 / (energy[i] * energy[:i]))
            weight /= weight.sum()
            g_qp[i] = weight @ (g_qp[:i] * g_ph[i:0:-1])
        weight = (states[:i + 1] * states[i::-1]
                  * (1 + 1 / (energy[:i + 1] * energy[i::-1])))
        strength = weight.sum() / step
        weight /= weight.sum()
        lost = escape_probability(strength)
        g_ph[i + threshold + 1] = lost + (1 - lost) * (
            weight @ (g_qp[:i + 1] * g_qp[i::-1]))
    return g_ph


def count_distribution(g_ph, step, phonon_energy):
    return np.fft.irfft(g_ph[round(phonon_energy / step)], COUNT_SIZE)


def moments(probability):
    n = np.arange(probability.size)
    mean = n @ probability
    return mean, (n - mean)**2 @ probability


def photon_distribution(g_ph, step):
    total = photon_eV / gap_eV
    packets = int(total // PACKET)
    size = 8192
    full = np.fft.rfft(count_distribution(g_ph, step, PACKET), size)
    rest = np.fft.rfft(
        count_distribution(g_ph, step, total - packets * PACKET), size)
    return np.fft.irfft(full**packets * rest, size), packets


def half_maximum_width(probability):
    """Width of the envelope over even counts (pairs make only even counts)."""
    y = probability[::2]
    half = y.max() / 2
    above = np.where(y >= half)[0]
    a, b = above[0], above[-1]
    left = a - (y[a] - half) / (y[a] - y[a - 1])
    right = b + (y[b] - half) / (y[b] - y[b + 1])
    return 2 * (right - left)


# ---------- the estimate ----------
mean_count = eta * photon_eV / gap_eV
sigma_count = np.sqrt(fano * mean_count)
R = resolving_power(photon_eV, gap_eV, eta, fano)
width_eV = photon_eV / R
wavelength_nm = const.h * const.c / (photon_eV * const.e) * 1e9
assert abs(R - 48) < 0.5

# ---------- cascade: whole line shape without eta, F or a Gaussian ----------
results = {}
for step in (0.1, 0.05):
    g = phonon_generating_functions(step)
    line, packets = photon_distribution(g, step)
    assert abs(line.sum() - 1) < 1e-9
    assert np.abs(line[1::2]).max() < 1e-10
    m, v = moments(line)
    results[step] = (m * gap_eV / photon_eV, v / m, m / half_maximum_width(line))
eta_c, fano_c, R_line = results[0.05]
eta_coarse, fano_coarse, R_coarse = results[0.1]
R_formula_c = resolving_power(photon_eV, gap_eV, eta_c, fano_c)
m40, v40 = moments(count_distribution(g, 0.05, 40.0))
m80, v80 = moments(count_distribution(g, 0.05, 80.0))
eta_slope = (m80 - m40) / 40
fano_slope = (v80 - v40) / (m80 - m40)

assert abs(R_line / R_formula_c - 1) < 0.01      # counts are discrete
assert abs(eta_coarse / eta_c - 1) < 0.02
assert abs(fano_coarse / fano_c - 1) < 0.05
assert abs(eta_slope / eta_c - 1) < 0.05         # count grows linearly
assert abs(fano_slope / fano_c - 1) < 0.10       # variance grows linearly
# simple phonon spectrum: the assumed values need agree only roughly
assert abs(eta_c - eta) < 0.06
assert abs(fano_c - fano) < 0.07

# ---------- neglected effect: phonons escaping to the substrate ----------
no_escape_line, _ = photon_distribution(phonon_generating_functions(0.1), 0.1)
m, v = moments(no_escape_line)
R_no_escape = m / (FWHM_PER_SIGMA * np.sqrt(v))
escape = {}
for ratio in (10, 100):
    line, _ = photon_distribution(phonon_generating_functions(0.1, ratio), 0.1)
    m, v = moments(line)
    escape[ratio] = (m * gap_eV / photon_eV, v / m,
                     m / (FWHM_PER_SIGMA * np.sqrt(v)))
assert escape[10][2] < escape[100][2] < R_no_escape

# ---------- neglected effect: thermal quasiparticles ----------
volume_um3 = 30.0
states_per_eV_um3 = 1.7e10       # rough, aluminium, one spin direction
thermal = {}
for temperature in (0.1, 0.2):
    kT = const.k * temperature / const.e
    formula = (2 * states_per_eV_um3 * volume_um3
               * np.sqrt(2 * np.pi * kT * gap_eV) * np.exp(-gap_eV / kT))
    scale = np.sqrt(kT * gap_eV)
    integral = quad(
        lambda x: 1 / (np.exp(np.hypot(gap_eV, x * scale) / kT) + 1),
        0, 15, epsabs=0, epsrel=1e-9)[0] * scale
    direct = 4 * states_per_eV_um3 * volume_um3 * integral
    assert abs(formula / direct - 1) < 0.05      # next term is 3kT/(8 gap)
    R_thermal = mean_count / (
        FWHM_PER_SIGMA * np.sqrt(fano * mean_count + direct))
    thermal[temperature] = (formula, direct, R_thermal)
gap_shift = mean_count / (2 * states_per_eV_um3 * volume_um3 * gap_eV)

# ---------- printed numbers ----------
print(f"photon energy                        {photon_eV:.3f} eV")
print(f"photon wavelength                    {wavelength_nm:.1f} nm")
print(f"gap                                  {gap_eV*1e3:.3f} meV")
print(f"pair-breaking efficiency             {eta:.2f}")
print(f"Fano factor (quasiparticles)         {fano:.2f}")
print(f"photon energy / gap                  {photon_eV/gap_eV:.1f}")
print(f"energy per quasiparticle             {gap_eV/eta*1e3:.4f} meV")
print(f"mean quasiparticle number            {mean_count:.1f}")
print(f"rms spread of the number             {sigma_count:.2f}")
print(f"FWHM / sigma of a Gaussian           {FWHM_PER_SIGMA:.4f}")
print(f"rms energy spread                    {width_eV/FWHM_PER_SIGMA*1e3:.3f} meV")
print(f"FWHM energy width                    {width_eV*1e3:.2f} meV")
print(f"FWHM energy width                    {width_eV*const.e/const.value('Hartree energy'):.3e} hartree")
print(f"FWHM as wavelength width             {wavelength_nm/R:.1f} nm")
print(f"RESOLVING POWER                      {R:.2f}")
print(f"same with Poisson counting, F = 1    {resolving_power(photon_eV, gap_eV, eta, 1.0):.2f}")
print(f"same if F = 0.2 were for pairs       {resolving_power(photon_eV, gap_eV, eta, 2*fano):.2f}")
print(f"cascade: packets of 80 gaps          {packets}")
print(f"cascade: efficiency                  {eta_c:.4f}")
print(f"cascade: Fano factor                 {fano_c:.4f}")
print(f"cascade: efficiency from slope       {eta_slope:.4f}")
print(f"cascade: Fano factor from slope      {fano_slope:.4f}")
print(f"cascade: R from half maximum         {R_line:.2f}")
print(f"cascade: R from formula              {R_formula_c:.2f}")
print(f"step 0.1 to 0.05 gap, efficiency     {eta_c-eta_coarse:+.5f}")
print(f"step 0.1 to 0.05 gap, Fano factor    {fano_c-fano_coarse:+.5f}")
print(f"step 0.1 to 0.05 gap, R              {R_line-R_coarse:+.3f}")
print(f"no escape, step 0.1: R from variance {R_no_escape:.2f}")
for ratio, (e_esc, f_esc, r_esc) in escape.items():
    print(f"escape/breaking time {ratio:3d}: efficiency {e_esc:.4f}")
    print(f"escape/breaking time {ratio:3d}: var/mean   {f_esc:.3f}")
    print(f"escape/breaking time {ratio:3d}: R (rms)    {r_esc:.2f}")
print(f"absorber volume                      {volume_um3:.0f} um^3")
print(f"density of states, rough             {states_per_eV_um3:.1e} /(eV um^3)")
for temperature, (formula, direct, r_th) in thermal.items():
    print(f"T = {temperature:.1f} K: thermal number, formula    {formula:.4g}")
    print(f"T = {temperature:.1f} K: thermal number, quadrature {direct:.4g}")
    print(f"T = {temperature:.1f} K: R with thermal variance    {r_th:.2f}")
print(f"relative gap reduction by the photon {gap_shift:.2e}")
print("every check passed")
```

Printed output:

```
photon energy                        0.800 eV
photon wavelength                    1549.8 nm
gap                                  0.180 meV
pair-breaking efficiency             0.57
Fano factor (quasiparticles)         0.20
photon energy / gap                  4444.4
energy per quasiparticle             0.3158 meV
mean quasiparticle number            2533.3
rms spread of the number             22.51
FWHM / sigma of a Gaussian           2.3548
rms energy spread                    7.108 meV
FWHM energy width                    16.74 meV
FWHM energy width                    6.151e-04 hartree
FWHM as wavelength width             32.4 nm
RESOLVING POWER                      47.79
same with Poisson counting, F = 1    21.37
same if F = 0.2 were for pairs       33.80
cascade: packets of 80 gaps          55
cascade: efficiency                  0.5897
cascade: Fano factor                 0.2089
cascade: efficiency from slope       0.5897
cascade: Fano factor from slope      0.2089
cascade: R from half maximum         47.53
cascade: R from formula              47.57
step 0.1 to 0.05 gap, efficiency     +0.00124
step 0.1 to 0.05 gap, Fano factor    +0.00082
step 0.1 to 0.05 gap, R              -0.065
no escape, step 0.1: R from variance 47.62
escape/breaking time  10: efficiency 0.5428
escape/breaking time  10: var/mean   0.773
escape/breaking time  10: R (rms)    23.72
escape/breaking time 100: efficiency 0.5836
escape/breaking time 100: var/mean   0.269
escape/breaking time 100: R (rms)    41.66
absorber volume                      30 um^3
density of states, rough             1.7e+10 /(eV um^3)
T = 0.1 K: thermal number, formula    0.08539
T = 0.1 K: thermal number, quadrature 0.0869
T = 0.1 K: R with thermal variance    47.79
T = 0.2 K: thermal number, formula    4147
T = 0.2 K: thermal number, quadrature 4292
T = 0.2 K: R with thermal variance    15.53
relative gap reduction by the photon 1.38e-05
every check passed
```
